# Class-A Power After Current Collapse: Resetting Load and Bias: test program

```python
"""Class-A output power of a transistor before and after current collapse.

Result under test: with supply V0, knee voltage Vk <= V0/2 and peak current
Imax, the largest unclipped sinusoidal output is P = (V0 - Vk)*Imax/4.
Allowed region: 0 <= I <= min(Imax, V/Ron), with Ron = Vk/Imax.
Currents are in A/mm, powers in W/mm, resistances in ohm mm.
A device is the tuple (V0, Vk, Imax). Load impedance is R + jX.
"Re-matched" means that load and quiescent current are both reset.
Rough GaN transistor values serve only to size neglected effects.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, differential_evolution, minimize_scalar

ANGLE = 2 * np.pi * np.arange(180) / 180
COS, SIN = np.cos(ANGLE), np.sin(ANGLE)


def waveforms(bias, resistance, reactance, device):
    """Largest unclipped waveforms for a given bias current and load."""
    supply, knee, peak = device
    on_res = knee / peak
    load_voltage = resistance * COS - reactance * SIN
    room = supply - on_res * bias
    amplitude = max(0.0, min(bias, peak - bias,
                             room / np.max(on_res * COS + load_voltage)))
    return bias + amplitude * COS, supply - amplitude * load_voltage


def sampled_power(bias, resistance, reactance, device):
    current, voltage = waveforms(bias, resistance, reactance, device)
    return np.mean((device[0] - voltage) * (current - bias))


def search_power(device, fixed_bias=None):
    """Global search over load and, unless it is fixed, bias current."""
    bounds = [(1.0, 200.0), (-100.0, 100.0)]
    if fixed_bias is None:
        bounds.append((0.01, device[2]))

    def negative_power(x):
        bias = x[2] if fixed_bias is None else fixed_bias
        return -sampled_power(bias, x[0], x[1], device)

    found = differential_evolution(negative_power, bounds, seed=4, tol=1e-6,
                                   maxiter=200, recombination=0.9,
                                   polish=False)
    return -found.fun


def corner_power(device):
    supply, knee, peak = device
    return (supply - knee) * peak / 4


def close(a, b, relative=2e-3):
    return abs(a - b) <= relative * abs(b)


# Optimum power, and the two parts of the collapse taken separately
supply = 28.0
fresh = (supply, 4.0, 1.0)
collapsed = (supply, 8.0, 0.8)
knee_only = (supply, 8.0, 1.0)
current_only = (supply, 4.0, 0.8)
searched = {}
for device in (fresh, collapsed, knee_only, current_only):
    searched[device] = search_power(device)
    assert close(searched[device], corner_power(device))
p_fresh, p_coll = corner_power(fresh), corner_power(collapsed)
assert close(p_fresh, 6.0, 1e-12) and close(p_coll, 4.0, 1e-12)

# A knee above half the supply: the corner is no longer the optimum
high_knee = (12.0, 8.0, 0.8)
high_search = search_power(high_knee)
high_formula = high_knee[0]**2 / (16 * high_knee[1] / high_knee[2])
assert close(high_search, high_formula)
assert high_search > 1.05 * corner_power(high_knee)

print(f"Supply: {supply:.0f} V")
summary = {}
for name, device in (("Fresh", fresh), ("Collapsed", collapsed)):
    _, knee, peak = device
    load, bias = 2 * (supply - knee) / peak, peak / 2
    current, voltage = waveforms(bias, load, 0.0, device)
    output = corner_power(device)
    dc_input = supply * peak / 2
    heat = dc_input - output
    efficiency = 0.5 * (1 - knee / supply)
    assert close(np.mean(supply * current), dc_input, 1e-10)
    assert close(np.mean(voltage * current), heat, 1e-10)
    assert close(np.mean((supply - voltage) * (current - bias))
                 / np.mean(supply * current), efficiency, 1e-10)
    summary[name] = (load, bias, voltage.max(), heat)
    print(f"{name}: knee {knee:.1f} V, peak current {peak:.2f} A/mm")
    print(f"  on-resistance {knee / peak:.1f} ohm mm")
    print(f"  load {load:.1f} ohm mm, bias {bias:.2f} A/mm")
    print(f"  voltage range {voltage.min():.1f} to {voltage.max():.1f} V")
    print(f"  output: formula {output:.3f}, search "
          f"{searched[device]:.3f} W/mm")
    print(f"  DC input {dc_input:.2f}, heat {heat:.2f} W/mm")
    print(f"  efficiency {100 * efficiency:.1f} %")

voltage_ratio = (supply - collapsed[1]) / (supply - fresh[1])
current_ratio = collapsed[2] / fresh[2]
assert close(searched[collapsed] / searched[fresh],
             voltage_ratio * current_ratio, 4e-3)
print(f"Power drop: {p_fresh - p_coll:.3f} W/mm")
print(f"Power ratio: {p_coll / p_fresh:.4f}")
print(f"Voltage-swing ratio: {voltage_ratio:.4f}")
print(f"Current ratio: {current_ratio:.4f}")
print(f"Loss from voltage: {-10 * np.log10(voltage_ratio):.2f} dB")
print(f"Loss from current: {-10 * np.log10(current_ratio):.2f} dB")
print(f"Total loss: {10 * np.log10(p_fresh / p_coll):.2f} dB")
print(f"Knee change alone: {corner_power(knee_only):.2f} W/mm")
print(f"Current change alone: {corner_power(current_only):.2f} W/mm")
print(f"High-knee test: V0 {high_knee[0]:.0f} V, Vk {high_knee[1]:.0f} V, "
      f"Imax {high_knee[2]:.1f} A/mm")
print(f"  corner {corner_power(high_knee):.3f}, "
      f"true optimum {high_search:.3f} W/mm")

# Collapsed device when load, bias or both keep their old values
old_load, old_bias = summary["Fresh"][:2]
peak, knee = collapsed[2], collapsed[1]
old_load_new_bias = peak**2 * old_load / 8
new_load_old_bias = 0.5 * (peak - old_bias) * (supply - knee)
both_old = 0.5 * (peak - old_bias)**2 * old_load
bias_scan = max(sampled_power(b, old_load, 0.0, collapsed)
                for b in np.linspace(0.01, peak, 4001))
assert close(bias_scan, old_load_new_bias)
assert close(search_power(collapsed, old_bias), new_load_old_bias)
assert close(sampled_power(old_bias, old_load, 0.0, collapsed), both_old)
print(f"Old load, new bias: {old_load_new_bias:.2f} W/mm")
print(f"New load, old bias: {new_load_old_bias:.2f} W/mm")
print(f"Old load, old bias: {both_old:.2f} W/mm")

# Breakdown margin, with rough breakdown and pinch-off voltages
breakdown, pinch_off = 100.0, 3.0
gate_drain = max(summary[n][2] for n in summary) + pinch_off
assert gate_drain < breakdown
print(f"Rough breakdown {breakdown:.0f} V, pinch-off -{pinch_off:.0f} V")
print(f"Peak gate-drain voltage: {gate_drain:.0f} V")

# Self-heating, with rough thermal data and a 300 K base
base_temp, thermal_res, current_slope, res_power = 300.0, 10.0, 0.0015, 1.5


def heated(device, rise):
    v0, vk, imax = device
    hot_peak = imax * (1 - current_slope * rise)
    hot_res = vk / imax * (1 + rise / base_temp)**res_power
    return v0, hot_res * hot_peak, hot_peak


def heat_balance(rise, device):
    hot = heated(device, rise)
    return thermal_res * (hot[0] * hot[2] / 2 - corner_power(hot)) - rise


print(f"Rough thermal resistance: {thermal_res:.0f} K mm/W")
print(f"Base {base_temp:.0f} K; current falls {100 * current_slope:.2f} %/K")
print(f"On-resistance varies as T^{res_power:.1f}")
rises = []
for name, device in (("Fresh", fresh), ("Collapsed", collapsed)):
    rise = brentq(heat_balance, 0.0, 300.0, args=(device,))
    hot = heated(device, rise)
    assert hot[1] < supply / 2
    assert close(search_power(hot), corner_power(hot))
    rises.append(rise)
    print(f"{name}, heated: rise {rise:.0f} K, "
          f"output {corner_power(hot):.2f} W/mm")


# Rounded knee with the same on-resistance and saturation current
def rounded_power(device, sharpness):
    v0, vk, imax = device

    def negative_power(v_min):
        u = v_min / vk
        peak_current = imax * u / (1 + u**sharpness)**(1 / sharpness)
        return -(v0 - v_min) * peak_current / 4

    result = minimize_scalar(negative_power, bounds=(0.1, v0 - 0.1),
                             method="bounded", options={"xatol": 1e-8})
    return -result.fun


for device in (fresh, collapsed):
    sharp_errors = [corner_power(device) - rounded_power(device, n)
                    for n in (4, 20, 100)]
    assert sharp_errors[0] > sharp_errors[1] > sharp_errors[2] > 0
    assert sharp_errors[2] < 0.02 * corner_power(device)
print(f"Rounded knee (exponent 4): {rounded_power(fresh, 4):.2f} to "
      f"{rounded_power(collapsed, 4):.2f} W/mm")

# Off-state leakage narrows the current swing
leakage = 0.01
leaky = [(d[0] - d[1]) * (d[2] - leakage) / 4 for d in (fresh, collapsed)]
print(f"With leakage {leakage:.2f} A/mm: {leaky[0]:.2f} to "
      f"{leaky[1]:.2f} W/mm")

# Trap emission, with rough depth, capture area and electron mass
depth_ev, capture_area, mass_ratio, frequency = 0.57, 1e-19, 0.2, 2e9
mass = mass_ratio * const.m_e
period = 1 / frequency
print(f"Trap: depth {depth_ev:.2f} eV, area {capture_area * 1e4:.0e} cm2")
print(f"Electron mass: {mass_ratio:.1f} free masses")
print(f"RF frequency {frequency / 1e9:.0f} GHz, period {period * 1e9:.2f} ns")
for temperature in (base_temp, base_temp + max(rises)):
    thermal = const.k * temperature
    band_density = 2 * (2 * np.pi * mass * thermal / const.h**2)**1.5
    mean_speed = np.sqrt(8 * thermal / (np.pi * mass))

    def speed_weighted_states(x):
        energy = x * thermal
        states = (2 * mass / const.hbar**2)**1.5 * np.sqrt(energy)
        states /= 2 * np.pi**2
        speed = np.sqrt(2 * energy / mass)
        return states * speed * np.exp(-x) * thermal / 1e30

    integral = quad(speed_weighted_states, 0, 60)[0] * 1e30
    assert close(integral, band_density * mean_speed, 1e-6)
    rate = capture_area * mean_speed * band_density
    rate *= np.exp(-depth_ev * const.e / thermal)
    assert period * rate < 1e-3
    print(f"At {temperature:.0f} K: emission time {1e3 / rate:.2g} ms, "
          f"period/time {period * rate:.1e}")

print("every check passed")
```

Printed output:

```
Supply: 28 V
Fresh: knee 4.0 V, peak current 1.00 A/mm
  on-resistance 4.0 ohm mm
  load 48.0 ohm mm, bias 0.50 A/mm
  voltage range 4.0 to 52.0 V
  output: formula 6.000, search 6.000 W/mm
  DC input 14.00, heat 8.00 W/mm
  efficiency 42.9 %
Collapsed: knee 8.0 V, peak current 0.80 A/mm
  on-resistance 10.0 ohm mm
  load 50.0 ohm mm, bias 0.40 A/mm
  voltage range 8.0 to 48.0 V
  output: formula 4.000, search 4.000 W/mm
  DC input 11.20, heat 7.20 W/mm
  efficiency 35.7 %
Power drop: 2.000 W/mm
Power ratio: 0.6667
Voltage-swing ratio: 0.8333
Current ratio: 0.8000
Loss from voltage: 0.79 dB
Loss from current: 0.97 dB
Total loss: 1.76 dB
Knee change alone: 5.00 W/mm
Current change alone: 4.80 W/mm
High-knee test: V0 12 V, Vk 8 V, Imax 0.8 A/mm
  corner 0.800, true optimum 0.900 W/mm
Old load, new bias: 3.84 W/mm
New load, old bias: 3.00 W/mm
Old load, old bias: 2.16 W/mm
Rough breakdown 100 V, pinch-off -3 V
Peak gate-drain voltage: 55 V
Rough thermal resistance: 10 K mm/W
Base 300 K; current falls 0.15 %/K
On-resistance varies as T^1.5
Fresh, heated: rise 73 K, output 5.13 W/mm
Collapsed, heated: rise 68 K, output 3.28 W/mm
Rounded knee (exponent 4): 5.29 to 3.37 W/mm
With leakage 0.01 A/mm: 5.94 to 3.95 W/mm
Trap: depth 0.57 eV, area 1e-15 cm2
Electron mass: 0.2 free masses
RF frequency 2 GHz, period 0.50 ns
At 300 K: emission time 70 ms, period/time 7.2e-09
At 373 K: emission time 0.59 ms, period/time 8.4e-07
every check passed
```
